# Shockley's Electron Temperature and the Square-Root Velocity Law: verification in Python

```python
"""Shockley's hot-electron law for equipartition acoustic phonons.
Result under test, with w = mu0*E/c and x = Te/T:
    x = (1 + sqrt(1 + 3*pi*w**2/8))/2,   v = mu0*E/sqrt(x),
    v -> sqrt(2)*(8/(3*pi))**(1/4)*sqrt(mu0*c*E) at high field.
mu0: low-field mobility, E: field, c: sound speed, T: lattice temperature,
Te: electron temperature, m: mass, l: acoustic mean free path.
Scaled units: energy kT, wave number kT_wave = sqrt(2*m*k*T)/hbar,
speed vT = hbar*kT_wave/m, time l/vT. In them kappa is the electron wave
number, y the phonon wave number, a = c/vT = sqrt(m*c**2/(2*k*T)),
and a phonon has energy 2*a*y.
"""
from functools import lru_cache
from math import pi, sqrt, exp, log, gamma as gamma_function
import numpy as np
from scipy.constants import e, hbar, k as kB, m_e, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq


@lru_cache(maxsize=None)
def unit_gauss(n):
    t, weight = np.polynomial.legendre.leggauss(n)
    return (t + 1) / 2, weight / 2


def shockley_ratio(w):
    return 0.5 * (1 + sqrt(1 + 3 * pi * w * w / 8))


def phonon_exchange(kappa, a, n):
    """Energy-loss and momentum-loss rates: full Bose factors and kinematics."""
    t, weight = unit_gauss(n)
    loss = np.zeros_like(kappa)
    momentum = np.zeros_like(kappa)
    emission_top = 2 * np.maximum(kappa - a, 0) + 1e-30
    absorption_low = 2 * np.maximum(a - kappa, 0)
    for sign, low, high in ((1, 0 * kappa, emission_top),
                            (-1, absorption_low, 2 * (kappa + a))):
        width = (high - low)[:, None]
        y = low[:, None] + width * t
        number = 1 / np.expm1(2 * a * y) + (1 if sign == 1 else 0)
        rate = a / (2 * kappa[:, None]) * width * weight * y**2 * number
        loss += sign * np.sum(rate * 2 * a * y, axis=1)
        momentum += np.sum(rate * y * (y / 2 + sign * a), axis=1) / kappa**2
    return loss, momentum


def thermal_averages(x, a, n=24):
    """Maxwellian mean loss, mobility, and displaced-Maxwellian mobility."""
    t1, g1 = unit_gauss(2 * n)
    t2, g2 = unit_gauss(8 * n)
    top = a + 8 * sqrt(x)
    kappa = np.concatenate([a * t1, a + (top - a) * t2])
    weight = np.concatenate([a * g1, (top - a) * g2])
    weight = weight * kappa**2 * np.exp(-kappa**2 / x)
    weight = weight / weight.sum()
    loss, rate = phonon_exchange(kappa, a, n)
    mobility = 2 / (3 * x) * np.sum(weight * kappa**2 / rate)
    displaced = np.sum(weight * kappa**2) / np.sum(weight * kappa**2 * rate)
    return np.sum(weight * loss), mobility, displaced


def solve_balance(w, a, extra_loss=None, n=24):
    """Te/T and v/c from Joule heat = loss, with the low-field mobility fixed."""
    mobility_cold = thermal_averages(1.0, a, n)[1]

    def surplus(x):
        loss, mobility, _ = thermal_averages(x, a, n)
        extra = extra_loss(x) if extra_loss else 0.0
        return (mobility_cold * loss / (2 * a * a) + extra
                - w * w * mobility / mobility_cold)
    x = brentq(surplus, 1.0, 3 * w + 5, xtol=1e-11)
    return x, w * thermal_averages(x, a, n)[1] / mobility_cold


def no_collision_gas(w):
    """v/c and mean energy/kT when electrons do not collide with each other."""
    beta = 3 * pi * w * w / 16
    top = 60 + 12 * sqrt(beta)

    def moment(power):
        def integrand(s):   # u = s**2 removes the square-root endpoint
            u = s * s
            return 2 * s**(2 * power + 1) * exp(beta * np.log1p(u / beta) - u)
        return quad(integrand, 0, sqrt(top), limit=300)[0]
    norm = moment(0.5)
    return w * gamma_function(1.5) * moment(0) / norm, moment(1.5) / norm


def simulate(w, a, thermalize_rate, seed):
    """Monte Carlo of free flights and discrete phonon events.
    thermalize_rate redraws speeds from a Maxwellian of the ensemble's own
    mean energy, with directions kept: it models energy sharing only."""
    rng = np.random.default_rng(seed)
    count, burn, keep, attempt_rate = 8000, 2500, 3000, 14.0
    force = 3 * sqrt(pi) * w * a / 4
    start = sqrt(shockley_ratio(w) / 2)
    kz = rng.normal(0, start, count)
    perp2 = rng.normal(0, start, count)**2 + rng.normal(0, start, count)**2
    sum_v = sum_u = 0.0
    for step in range(burn + keep):
        kz += force * rng.exponential(1 / attempt_rate, count)
        u = kz**2 + perp2
        kappa = np.sqrt(u)
        if step >= burn:
            sum_v += kz.mean()
            sum_u += u.mean()
        sign = np.where(rng.random(count) < 0.5, 1.0, -1.0)
        y = 2 * (kappa + a) * rng.random(count)
        cosine = (a + sign * y / 2) / kappa
        density = (y / 2 + sign * a * y**2 / 2) / (2 * kappa)
        chance = 4 * (kappa + a) * density / attempt_rate
        hit = np.nonzero((np.abs(cosine) <= 1)
                         & (rng.random(count) < chance))[0]
        s, yh, ch, kh = sign[hit], y[hit], cosine[hit], kappa[hit]
        tilt = kz[hit] / kh
        side = np.sqrt(np.maximum((1 - ch**2) * (1 - tilt**2), 0))
        angle = 2 * pi * rng.random(hit.size)
        new_kz = kz[hit] - s * yh * (ch * tilt + side * np.cos(angle))
        perp2[hit] = np.maximum(u[hit] - s * 2 * a * yh - new_kz**2, 0)
        kz[hit] = new_kz
        if thermalize_rate:
            u = kz**2 + perp2
            pick = np.nonzero(rng.random(count)
                              < thermalize_rate / attempt_rate)[0]
            new_u = u.mean() / 1.5 * rng.gamma(1.5, 1.0, pick.size)
            scale = np.sqrt(new_u / u[pick])
            kz[pick] *= scale
            perp2[pick] *= scale**2
    return sum_v / keep / a, sum_u / keep


# ---- Tests of the scaled theory, nearly elastic limit (small a) ----
a_small = 1e-3
for x in (1.5, 3.0, 8.0):
    loss, mobility, displaced = thermal_averages(x, a_small)
    loss_formula = 4 * (2 * a_small**2) * 2 * sqrt(x / pi) * (x - 1)
    assert abs(loss / loss_formula - 1) < 2e-3
    assert abs(mobility / (4 / (3 * sqrt(pi * x))) - 1) < 1e-3
    assert abs(displaced / mobility / (9 * pi / 32) - 1) < 1e-3
# No net exchange at equal temperatures, even for large phonon energies.
assert abs(thermal_averages(1.0, 0.22)[0]) < 1e-5 * thermal_averages(2.0, 0.22)[0]

worst = 0.0
for w in (0.3, 1.0, 3.0, 10.0, 30.0):
    x_numeric, v_numeric = solve_balance(w, a_small)
    worst = max(worst, abs(x_numeric / shockley_ratio(w) - 1),
                abs(v_numeric / (w / sqrt(shockley_ratio(w))) - 1))
assert worst < 2e-3
x_weak = solve_balance(0.1, a_small)[0]
assert abs((x_weak - 1) / (3 * pi / 32 * 0.01) - 1) < 0.01

coefficient = sqrt(2) * (8 / (3 * pi))**0.25
v_100 = solve_balance(100.0, a_small)[1]
v_200 = solve_balance(200.0, a_small)[1]
slope_high = log(v_200 / v_100) / log(2)
assert abs(slope_high - 0.5) < 0.01
assert abs(v_200 / sqrt(200) / coefficient - 1) < 0.01
# Local exponent from the numerical balance against x/(2x-1).
for w in (1.0, 4.0):
    up, down = solve_balance(w * 1.02, a_small)[1], solve_balance(w / 1.02, a_small)[1]
    x = shockley_ratio(w)
    assert abs(log(up / down) / (2 * log(1.02)) - x / (2 * x - 1)) < 3e-3

# Displaced Maxwellian: solve its own balance from the quadrature averages.
def displaced_surplus(x, w=3.0):
    cold = thermal_averages(1.0, a_small)[2]
    loss, _, warm = thermal_averages(x, a_small)
    return cold * loss / (2 * a_small**2) - w * w * warm / cold


x_displaced = brentq(displaced_surplus, 1.0, 15.0)
assert abs(x_displaced / (0.5 * (1 + sqrt(1 + 4 * 9 / 3))) - 1) < 2e-3

# Electrons without mutual collisions, high-field coefficient.
coefficient_free = pi * 2**-1.25 * (16 / (3 * pi))**0.25 / gamma_function(0.75)
assert abs(no_collision_gas(1000.0)[0] / sqrt(1000.0) / coefficient_free - 1) < 0.01

# Monte Carlo: the 5 percent margin allows for sampling noise, the finite phonon
# energy and, in the thermalized run, the finite redraw rate.
w_mc, a_mc = 6.0, 0.05
mc_free_v, mc_free_u = simulate(w_mc, a_mc, 0.0, 11)
mc_hot_v, mc_hot_u = simulate(w_mc, a_mc, 0.5, 12)
free_v, free_u = no_collision_gas(w_mc)
hot_x = shockley_ratio(w_mc)
hot_v = w_mc / sqrt(hot_x)
assert abs(mc_free_v / free_v - 1) < 0.05, (mc_free_v, free_v)
assert abs(mc_free_u / free_u - 1) < 0.05, (mc_free_u, free_u)
assert abs(mc_hot_v / hot_v - 1) < 0.05, (mc_hot_v, hot_v)
assert abs(mc_hot_u / (1.5 * hot_x) - 1) < 0.05, (mc_hot_u, 1.5 * hot_x)
assert mc_hot_v / mc_free_v > 1.03

# ---- Example: electrons in diamond, rough typical inputs, SI inside ----
T, mu0, field, sound = 100.0, 1.0, 3.0e4, 1.75e4
mass_l, mass_t, rho, permittivity = 1.56, 0.28, 3515.0, 5.7
density, breakdown = 1e21, 1e9
iv_energy, iv_coupling, iv_valleys = 0.14 * e, 8e10 * e, 4
mass_dos = (mass_l * mass_t**2)**(1 / 3)
mass_cond = 3 / (1 / mass_l + 2 / mass_t)
mass_mean = (mass_l + 2 * mass_t) / 3
m = mass_dos * m_e
w = mu0 * field / sound
x = shockley_ratio(w)
velocity = mu0 * field / sqrt(x)
joule = e * mu0 / sqrt(x) * field**2
path = 3 * mu0 * sqrt(2 * pi * m * kB * T) / (4 * e)
Xi = sqrt(pi * hbar**4 * rho * sound**2 / (m**2 * kB * T * path))
a = sqrt(m * sound**2 / (2 * kB * T))

# Direct golden-rule sum with a narrow Gaussian for energy conservation.
energy = 0.02 * e
k_el = sqrt(2 * m * energy) / hbar
q = (np.arange(600) + 0.5) / 600 * 2.2 * k_el
cosines = -1 + (np.arange(4000) + 0.5) / 2000
mismatch = hbar**2 * (q[:, None]**2 - 2 * k_el * q[:, None] * cosines) / (2 * m)
sigma = 0.01 * energy
delta = np.exp(-0.5 * (mismatch / sigma)**2) / (sigma * sqrt(2 * pi))
coupling2 = Xi**2 * hbar * q / (2 * rho * sound)
phonons = 2 * kB * T / (hbar * sound * q)
rate_sum = np.sum((q**2 * coupling2 * phonons)[:, None] * delta)
rate_sum *= (2 * pi / hbar) * (q[1] - q[0]) * (cosines[1] - cosines[0]) / (2 * pi)**2
assert abs(rate_sum / (hbar * k_el / m / path) - 1) < 0.01


def intervalley_loss(Te, lattice):
    """Power per electron lost to one rough intervalley phonon branch.
    Assumes a Maxwellian tail up to the phonon energy; without collisions
    between electrons the tail is depleted and the loss is much smaller."""
    h = iv_energy / (kB * Te)
    occupation = 1 / np.expm1(iv_energy / (kB * lattice))
    integral = quad(lambda s: sqrt(s * (s + h)) * exp(-s), 0, 50)[0] * exp(-h)
    mean_root = 2 / sqrt(pi) * sqrt(kB * Te) * integral
    omega = iv_energy / hbar
    strength = (iv_valleys * iv_coupling**2 * m**1.5
                / (sqrt(2) * pi * rho * hbar**3 * omega))
    return iv_energy * strength * mean_root * (occupation + 1 - occupation * exp(h))


def scaled_intervalley(ratio):
    return intervalley_loss(ratio * T, T) * mu0 / (e * sound**2)


x_bose, v_bose = solve_balance(w, a)
x_fine, v_fine = solve_balance(w, a, n=48)
shift = abs(x_fine - x_bose) * T
assert shift < 0.01
x_both, v_both = solve_balance(w, a, scaled_intervalley)

# Ellipsoidal valleys: heating uses the mass along the field.
mu_scalar = mu0 * mass_cond / mass_dos
valley = {}
for name, mass in (("transverse", mass_t), ("longitudinal", mass_l)):
    mu_i = mu0 * mass_cond / mass
    drive2 = mu_i * mu_scalar * mass_dos / mass_mean * (field / sound)**2
    x_i = 0.5 * (1 + sqrt(1 + 3 * pi * drive2 / 8))
    valley[name] = (x_i * T, mu_i * field / sqrt(x_i))
v_valleys = (2 * valley["transverse"][1] + valley["longitudinal"][1]) / 3

v_free, u_free = no_collision_gas(w)
x_disp = 0.5 * (1 + sqrt(1 + 4 * w * w / 3))
Te = x * T
states = 6 * 2 * (m * kB * T / (2 * pi * hbar**2))**1.5
eps = permittivity * epsilon_0
debye = sqrt(eps * kB * Te / (density * e**2))
coulomb_log = log(12 * pi * density * debye**3)
v_rms = sqrt(3 * kB * Te / m)
rate_ee = density * e**4 * coulomb_log / (4 * pi * eps**2 * m**2 * v_rms**3)
rate_energy = joule / (1.5 * kB * (Te - T))
rate_momentum = e * sqrt(x) / (m * mu0)
T_use = 300.0
mu_use = mu0 * (T / T_use)**1.5
field_use = w * sound / mu_use
joule_use = e * mu_use / sqrt(x) * field_use**2
share_use = intervalley_loss(x * T_use, T_use) / joule_use

print("TESTS")
print(f"largest relative error of closed law: {worst:.1e}")
print(f"numerical high-field exponent, w=100..200: {slope_high:.4f}")
print(f"high-field coefficient, Maxwellian: {coefficient:.4f}")
print(f"high-field coefficient, no e-e collisions: {coefficient_free:.4f}")
print(f"Monte Carlo at w = {w_mc:.0f}, sound/thermal speed a = {a_mc}")
print(f"v/c no e-e: simulated {mc_free_v:.3f}, theory {free_v:.3f}")
print(f"energy/kT no e-e: simulated {mc_free_u:.3f}, theory {free_u:.3f}")
print(f"v/c thermalized: simulated {mc_hot_v:.3f}, theory {hot_v:.3f}")
print(f"energy/kT thermalized: simulated {mc_hot_u:.3f}, theory {1.5*hot_x:.3f}")
print("EXAMPLE: diamond electrons, rough inputs")
print(f"lattice temperature: {T:.0f} K")
print(f"low-field mobility: {mu0*1e4:.0f} cm2/Vs")
print(f"field: {field/100:.0f} V/cm")
print(f"sound speed: {sound*100:.3g} cm/s")
print(f"valley masses l, t: {mass_l}, {mass_t} m_e")
print(f"density-of-states mass: {mass_dos:.3f} m_e")
print(f"w = mu0 E/c: {w:.4f}")
print(f"Te/T: {x:.4f}")
print(f"electron temperature: {Te:.1f} K")
print(f"drift velocity: {velocity*100:.4g} cm/s")
print(f"ohmic velocity mu0 E: {mu0*field*100:.4g} cm/s")
print(f"Joule heat per electron: {joule/e:.3g} eV/s")
print(f"mean free path: {path*1e9:.0f} nm")
print(f"implied deformation potential, spherical valleys: {Xi/e:.1f} eV")
print("FIELD TABLE: E V/cm, w, Te K, v cm/s, exponent, v/sqrt-law, Maxwellian IV/Joule")
for f in (3e3, 1e4, 3e4, 5e4, 1e5):
    wf = mu0 * f / sound
    xf = shockley_ratio(wf)
    vf = mu0 * f / sqrt(xf)
    share = intervalley_loss(xf * T, T) / (e * vf * f)
    print(f"{f/100:.0f}, {wf:.3f}, {xf*T:.1f}, {vf*100:.3g}, "
          f"{xf/(2*xf-1):.3f}, {vf/(coefficient*sqrt(wf)*sound):.3f}, {share:.1e}")
print("NEGLECTED EFFECTS at the example field")
print(f"m c^2/kT: {2*a*a:.3f}")
print(f"full phonon energies: Te {x_bose*T:.1f} K, v {v_bose*sound*100:.4g} cm/s")
print(f"quadrature doubling shifts Te by {shift:.1e} K")
print(f"intervalley phonon {iv_energy/e:.2f} eV, coupling {iv_coupling/e/100:.0e} eV/cm")
print(f"both included: Te {x_both*T:.1f} K, v {v_both*sound*100:.4g} cm/s")
print(f"at {T_use:.0f} K: mobility {mu_use*1e4:.0f} cm2/Vs, same-w field {field_use/100:.0f} V/cm")
print(f"at {T_use:.0f} K, same w: Maxwellian intervalley loss/Joule {share_use:.2f}")
for name, (t_valley, v_valley) in valley.items():
    print(f"{name} valley: Te {t_valley:.1f} K, v {v_valley*100:.3g} cm/s")
print(f"mean over equally filled valleys: {v_valleys*100:.4g} cm/s")
print(f"no e-e collisions: v {v_free*sound*100:.4g} cm/s, 2<E>/3k {u_free*T/1.5:.1f} K")
print(f"displaced Maxwellian: Te {x_disp*T:.1f} K, v {mu0*field/sqrt(x_disp)*100:.4g} cm/s")
print(f"electron density: {density/1e6:.0e} cm-3, over band states {density/states:.1e}")
print(f"rough e-e rate: {rate_ee:.1e} 1/s (Coulomb log {coulomb_log:.1f})")
print(f"energy-loss rate: {rate_energy:.1e} 1/s")
print(f"momentum rate: {rate_momentum:.1e} 1/s")
print(f"field over rough {breakdown/1e8:.0f} MV/cm breakdown: {field/breakdown:.0e}")
print("finished without a failed check")
```

Printed output:

```
TESTS
largest relative error of closed law: 2.0e-05
numerical high-field exponent, w=100..200: 0.5032
high-field coefficient, Maxwellian: 1.3574
high-field coefficient, no e-e collisions: 1.2304
Monte Carlo at w = 6, sound/thermal speed a = 0.05
v/c no e-e: simulated 2.838, theory 2.804
energy/kT no e-e: simulated 5.744, theory 5.712
v/c thermalized: simulated 2.983, theory 3.080
energy/kT thermalized: simulated 5.864, theory 5.692
EXAMPLE: diamond electrons, rough inputs
lattice temperature: 100 K
low-field mobility: 10000 cm2/Vs
field: 300 V/cm
sound speed: 1.75e+06 cm/s
valley masses l, t: 1.56, 0.28 m_e
density-of-states mass: 0.496 m_e
w = mu0 E/c: 1.7143
Te/T: 1.5562
electron temperature: 155.6 K
drift velocity: 2.405e+06 cm/s
ohmic velocity mu0 E: 3e+06 cm/s
Joule heat per electron: 7.21e+08 eV/s
mean free path: 293 nm
implied deformation potential, spherical valleys: 14.0 eV
FIELD TABLE: E V/cm, w, Te K, v cm/s, exponent, v/sqrt-law, Maxwellian IV/Joule
30, 0.171, 100.9, 2.99e+05, 0.992, 0.304, 1.6e-03
100, 0.571, 108.8, 9.59e+05, 0.925, 0.534, 2.8e-03
300, 1.714, 155.6, 2.4e+06, 0.737, 0.773, 4.6e-02
500, 2.857, 212.9, 3.43e+06, 0.653, 0.853, 3.3e-01
1000, 5.714, 364.1, 5.24e+06, 0.580, 0.923, 2.7e+00
NEGLECTED EFFECTS at the example field
m c^2/kT: 0.100
full phonon energies: Te 154.7 K, v 2.369e+06 cm/s
quadrature doubling shifts Te by 8.0e-13 K
intervalley phonon 0.14 eV, coupling 8e+08 eV/cm
both included: Te 153.1 K, v 2.383e+06 cm/s
at 300 K: mobility 1925 cm2/Vs, same-w field 1559 V/cm
at 300 K, same w: Maxwellian intervalley loss/Joule 9.03
transverse valley: Te 144.9 K, v 3.43e+06 cm/s
longitudinal valley: Te 110.5 K, v 7.05e+05 cm/s
mean over equally filled valleys: 2.522e+06 cm/s
no e-e collisions: v 2.229e+06 cm/s, 2<E>/3k 159.2 K
displaced Maxwellian: Te 160.9 K, v 2.365e+06 cm/s
electron density: 1e+15 cm-3, over band states 9.9e-05
rough e-e rate: 1.4e+11 1/s (Coulomb log 2.3)
energy-loss rate: 1.0e+11 1/s
momentum rate: 4.4e+11 1/s
field over rough 10 MV/cm breakdown: 3e-05
finished without a failed check
```
